# Why a polarizable tube strengthens the Coulomb interaction at intermediate distance: a numerical check

```python
"""
Antiscreening along a polarizable tube (Hartree atomic units).

Result under test: two unit charges on the axis of a thin tube of radius R with
longitudinal polarizability alpha per unit length interact by W(z) = 1/z + dW(z),
  dW(z) = -(1/pi) Int_0^inf cos(qz) 4 alpha q^2 K0(qR)^2 / eps(q) dq,
  eps(q) = 1 + 2 alpha q^2 I0(qR) K0(qR).
dW is negative at short distance, integrates to zero along the axis, and has the
positive tail 4 alpha (2 ln(2z/R) - 3) / z^3: the tube antiscreens there.
Also tested: the one-molecule formula dW = -alpha_m E1.E2, its integrals over
space and over a plane, the polarizable sheet, and a radial tube response.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import toeplitz
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipkm1, i0e, k0e, struve, y0

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANG = physical_constants["Bohr radius"][0] * 1e10
R = 5.0
ALPHA = 50.0


def eps_tube(q, alpha):
    return 1 + 2 * alpha * q**2 * i0e(q * R) * k0e(q * R)


def induced(z, alpha=ALPHA, self_consistent=True):
    """Induced interaction dW(z) from the Fourier formula."""
    def spectrum(q):
        if q <= 0:
            return 0.0
        bare_shell = 2 * k0e(q * R) * np.exp(-q * R)
        eps = eps_tube(q, alpha) if self_consistent else 1.0
        return -alpha * q**2 * bare_shell**2 / eps / np.pi
    return quad(spectrum, 0, 20 / R, weight="cos", wvar=z,
                epsabs=1e-11, epsrel=1e-9, limit=400, maxp1=100)[0]


def tail(z, alpha=ALPHA):
    return 4 * alpha * (2 * np.log(2 * z / R) - 3) / z**3


# ---- One polarizable molecule: charge on a spring, energy minimized ----
def spring_energy(c1, c2, site, d, alpha_m):
    """Induction energy of core +1 and spring-bound charge -1 at site."""
    places = (np.zeros(3), np.array([d, 0.0, 0.0]))
    charges = (c1, c2)
    shift = np.zeros(3)
    for _ in range(30):
        force = np.zeros(3)
        for c, p in zip(charges, places):
            v = site + shift - p
            force -= c * v / np.linalg.norm(v)**3
        shift = alpha_m * force
    energy = shift @ shift / (2 * alpha_m)
    for c, p in zip(charges, places):
        energy += c * (1 / np.linalg.norm(site - p)
                       - 1 / np.linalg.norm(site + shift - p))
    return energy


def spring_interaction(site, d, alpha_m, s=1e-3):
    u = [a * b * spring_energy(a * s, b * s, site, d, alpha_m)
         for a in (1, -1) for b in (1, -1)]
    return sum(u) / (4 * s**2)


def field_product(site, d):
    v1 = site
    v2 = site - np.array([d, 0.0, 0.0])
    return v1 @ v2 / (np.linalg.norm(v1) * np.linalg.norm(v2))**3


D_MOL, ALPHA_MOL = 20.0, 10.0
mol = {}
for name, site in (("midpoint", (10.0, 0.0, 0.0)),
                   ("inside sphere, off axis", (10.0, 6.0, 0.0)),
                   ("outside sphere", (10.0, 14.0, 0.0))):
    site = np.array(site)
    mol[name] = spring_interaction(site, D_MOL, ALPHA_MOL)
    formula = -ALPHA_MOL * field_product(site, D_MOL)
    assert abs(mol[name] - formula) < 1e-3 * abs(formula)
    inside = np.linalg.norm(site - np.array([10.0, 0, 0])) < D_MOL / 2
    assert (mol[name] > 0) == inside
assert abs(mol["midpoint"] - 16 * ALPHA_MOL / D_MOL**4) < 1e-6

# ---- Field product integrated over all space, split by the sphere (d = 1) ----
def radial_part(theta, region):
    """r-integral of r^2 E1.E2 at polar angle theta around charge 1."""
    def f(r):
        point = np.array([r * np.cos(theta), r * np.sin(theta), 0.0])
        return r**2 * field_product(point, 1.0)
    edge = max(np.cos(theta), 0.0)
    if region == "in":
        return quad(f, 0, edge, limit=200)[0]
    return quad(f, edge, 2, limit=200)[0] + quad(f, 2, np.inf)[0]


def space_integral(region):
    total = 0.0
    nodes, weights = np.polynomial.legendre.leggauss(12)
    limits = [(0, np.pi / 2)]
    if region == "out":
        limits.append((np.pi / 2, np.pi))
    for a, b in limits:
        for x, w in zip(nodes, weights):
            th = (a + b) / 2 + (b - a) / 2 * x
            total += w * (b - a) / 2 * np.sin(th) * radial_part(th, region)
    return 2 * np.pi * total


space_in, space_out = space_integral("in"), space_integral("out")
assert abs(space_in + np.pi * (np.pi - 2)) < 1e-5
assert abs(space_out - np.pi * (np.pi + 2)) < 1e-5

# ---- In-plane field product, both charges at a height above the plane ----
t = np.arange(-9, 9.001, 0.03)
X, Y = np.meshgrid(np.sinh(t), np.sinh(t), indexing="ij")
jac = np.outer(np.cosh(t), np.cosh(t)) * 0.03**2
height, sep = 1.0, 3.0
xa, xb = X + sep / 2, X - sep / 2
prod = (xa * xb + Y**2) / ((xa**2 + Y**2 + height**2)
                           * (xb**2 + Y**2 + height**2))**1.5
plane_sum = np.sum(prod * jac)
plane_formula = 4 * np.pi * height / (sep**2 + 4 * height**2)**1.5
assert abs(plane_sum - plane_formula) < 1e-4

# ---- Polarizable sheet, charges in its plane ----
r0 = ALPHA / R


def sheet(r):
    return quad(lambda s: np.exp(-s) / np.hypot(r, r0 * s), 0, np.inf)[0]


for r in (2.0, 10.0, 40.0, 100.0):
    closed = np.pi / (2 * r0) * (struve(0, r / r0) - y0(r / r0))
    assert abs(sheet(r) - closed) < 1e-6
    assert closed < 1 / r

# ---- Real-space tube: rings of induced charge on a long finite tube ----
step, half = 0.4, 1000
zn = step * np.arange(-half, half + 1)


def ring(u):
    """Potential on the shell at axial distance u from a unit ring charge."""
    s = 4 * R**2 + u**2
    return 2 / np.pi * ellipkm1(u**2 / s) / np.sqrt(s)


gx, gw = np.polynomial.legendre.leggauss(8)
centres = step * np.arange(2 * half + 1)
column = (ring(centres[:, None] + step / 2 * gx) * gw).sum(axis=1) / 2
column[0] = 2 / step * quad(ring, 0, step / 2)[0]
G = toeplitz(column)


def divergence(a):
    """Charge gathered at each node, in units alpha/step, for potential a."""
    out = np.zeros_like(a)
    diff = np.diff(a, axis=0)
    out[:-1] += diff
    out[1:] -= diff
    return out


ext = 1 / np.hypot(R, zn)
charge = np.linalg.solve(np.eye(len(zn)) - ALPHA / step * divergence(G),
                         ALPHA / step * divergence(ext))
check = []
for z in (0.0, 4.0, 10.0, 20.0, 40.0, 80.0):
    direct = np.sum(charge / np.hypot(R, zn - z))
    fourier = induced(z)
    check.append((z, direct, fourier))
    assert abs(direct - fourier) < 0.01 * abs(fourier) + 3e-5

# ---- Which dipoles act: between the charges or outside them ----
polarization = -np.cumsum(charge)[:-1]
middle = (zn[1:] + zn[:-1]) / 2
shares = {}
for d in (4.0, 40.0):
    part = polarization * np.diff(1 / np.hypot(R, zn - d))
    between = (middle > 0) & (middle < d)
    shares[d] = part[between].sum(), part[~between].sum()
    assert shares[d][0] > 0 > shares[d][1]
    assert abs(sum(shares[d]) - induced(d)) < 0.01 * abs(induced(d)) + 3e-5
assert sum(shares[4.0]) < 0 < sum(shares[40.0])

# ---- First order: axial fields, and the radial response ----
def axial(u):
    return u / (R**2 + u**2)**1.5


def radial(u):
    return R / (R**2 + u**2)**1.5


def overlap(f, d):
    g = lambda u: f(u) * f(u - d)
    cuts = [-50 * d, -d, -5 * R, 0, 5 * R, d / 2, d - 5 * R, d, d + 5 * R,
            2 * d, 51 * d]
    cuts = sorted(cuts)
    return sum(quad(g, a, b, epsabs=1e-15, limit=200)[0]
               for a, b in zip(cuts[:-1], cuts[1:]))


first_order = -ALPHA * overlap(axial, 60.0)
assert abs(first_order - induced(60.0, self_consistent=False)) < 1e-6
radial_tail = overlap(radial, 2000.0) * 2000.0**3
assert abs(radial_tail - 4) < 0.02

# ---- Tail, crossover, greatest ratio, zero-integral rule ----
far = [(z, induced(z), tail(z)) for z in (1000.0, 2000.0)]
for z, value, law in far:
    assert abs(value / law - 1) < 0.02
scan = np.array([induced(z) for z in np.geomspace(0.5, 2000, 80)])
assert np.count_nonzero(np.diff(np.sign(scan))) == 1 and scan[0] < 0


def crossover_and_peak(alpha):
    zc = brentq(lambda z: induced(z, alpha), 1.0, 600.0, xtol=1e-6)
    best = minimize_scalar(lambda z: -z * induced(z, alpha),
                           bounds=(zc, 20 * zc), method="bounded",
                           options={"xatol": 1e-4})
    return zc, best.x, 1 - best.fun


trend = {a: crossover_and_peak(a) for a in (10.0, ALPHA, 250.0)}
z_cross, z_peak, ratio_peak = trend[ALPHA]
assert trend[10.0][0] < z_cross < trend[250.0][0]
assert min(v[2] for v in trend.values()) > 1


def area(a, b):
    x, w = np.polynomial.legendre.leggauss(12)
    return (b - a) / 2 * sum(wi * induced((a + b) / 2 + (b - a) / 2 * xi)
                             for xi, wi in zip(x, w))


Z_END = 1000.0
edges = np.geomspace(z_cross, Z_END, 8)
negative = area(0, z_cross / 2) + area(z_cross / 2, z_cross)
positive = sum(area(a, b) for a, b in zip(edges[:-1], edges[1:]))
rest = 4 * ALPHA * (np.log(2 * Z_END / R) - 1) / Z_END**2
assert negative < 0 < positive
assert abs(negative + positive + rest) < 0.05 * rest

# ---- Output ----
print(f"tube radius R = {R:.1f} bohr, alpha = {ALPHA:.1f} bohr^2")
print(f"equivalent sheet length r0 = alpha/R = {r0:.1f} bohr")
print(f"molecule: alpha_m = {ALPHA_MOL:.1f} bohr^3, d = {D_MOL:.1f} bohr,"
      f" bare 1/d = {1 / D_MOL:.5f} hartree")
for name, value in mol.items():
    print(f"  dW, molecule at {name}: {value:.3e} hartree")
print(f"d * integral E1.E2 inside sphere: {space_in:.4f}")
print(f"d * integral E1.E2 outside sphere: {space_out:.4f}")
print(f"d * integral E1.E2 all space: {space_in + space_out:.4f}")
print(f"plane, height {height:.1f}, d {sep:.1f} bohr: quadrature"
      f" {plane_sum:.5f}, formula {plane_formula:.5f} bohr^-2")
for q in (0.01, 0.1, 0.5):
    print(f"eps(q = {q:.2f} bohr^-1) = {eps_tube(q, ALPHA):.4f}")
print("z (bohr), dW from rings, dW from Fourier formula (hartree):")
for z, direct, fourier in check:
    print(f"  {z:5.1f}  {direct:.6f}  {fourier:.6f}")
print("z (bohr), 1/z, W tube, W sheet (hartree), tube ratio W/v:")
for z in (5.0, 10.0, 20.0, 30.0, 40.0, 60.0, 100.0, 200.0):
    w = 1 / z + induced(z)
    print(f"  {z:5.1f}  {1 / z:.5f}  {w:.5f}  {sheet(z):.5f}  {w * z:.4f}")
print(f"crossover distance = {z_cross:.2f} bohr"
      f" = {z_cross * BOHR_ANG:.2f} angstrom")
print(f"greatest W/v = {ratio_peak:.4f} at z = {z_peak:.1f} bohr"
      f" = {z_peak * BOHR_ANG:.1f} angstrom")
gain = induced(z_peak)
print(f"dW there = {gain:.6f} hartree = {gain * HARTREE_EV * 1000:.1f} meV")
for d, (inner, outer) in shares.items():
    print(f"d = {d:.0f} bohr: dipoles between {inner:.5f}, outside"
          f" {outer:.5f}, sum {inner + outer:.5f} hartree")
print(f"area of dW, 0 to crossover: {negative:.5f} (hartree bohr)")
print(f"area of dW, crossover to {Z_END:.0f} bohr: {positive:.5f}")
print(f"area of dW beyond, from tail law: {rest:.5f}")
for z, value, law in far:
    print(f"z = {z:.0f} bohr: dW = {value:.4e}, tail law {law:.4e} hartree")
print(f"first-order dW at 60 bohr = {first_order:.6f} hartree,"
      f" self-consistent {induced(60.0):.6f} hartree")
print(f"radial response to the bare fields alone: -dW z^3/alpha_perp at 2000 bohr = {radial_tail:.4f}")
for a, (zc, zp, rp) in trend.items():
    print(f"alpha = {a:.0f} bohr^2: crossover {zc:.2f} bohr,"
          f" greatest W/v {rp:.4f} at {zp:.1f} bohr")
print("success")
```

Running it gives:

```
tube radius R = 5.0 bohr, alpha = 50.0 bohr^2
equivalent sheet length r0 = alpha/R = 10.0 bohr
molecule: alpha_m = 10.0 bohr^3, d = 20.0 bohr, bare 1/d = 0.05000 hartree
  dW, molecule at midpoint: 1.000e-03 hartree
  dW, molecule at inside sphere, off axis: 2.544e-04 hartree
  dW, molecule at outside sphere: -3.702e-05 hartree
d * integral E1.E2 inside sphere: -3.5864
d * integral E1.E2 outside sphere: 16.1528
d * integral E1.E2 all space: 12.5664
plane, height 1.0, d 3.0 bohr: quadrature 0.26810, formula 0.26810 bohr^-2
eps(q = 0.01 bohr^-1) = 1.0312
eps(q = 0.10 bohr^-1) = 1.9831
eps(q = 0.50 bohr^-1) = 6.1278
z (bohr), dW from rings, dW from Fourier formula (hartree):
    0.0  -0.059640  -0.059638
    4.0  -0.043944  -0.043946
   10.0  -0.009312  -0.009314
   20.0  0.007058  0.007059
   40.0  0.005552  0.005551
   80.0  0.001628  0.001628
z (bohr), 1/z, W tube, W sheet (hartree), tube ratio W/v:
    5.0  0.20000  0.16274  0.11845  0.8137
   10.0  0.10000  0.09069  0.07546  0.9069
   20.0  0.05000  0.05706  0.04406  1.1412
   30.0  0.03333  0.04057  0.03102  1.2171
   40.0  0.02500  0.03055  0.02387  1.2221
   60.0  0.01667  0.01962  0.01628  1.1770
  100.0  0.01000  0.01096  0.00991  1.0962
  200.0  0.00500  0.00515  0.00499  1.0309
crossover distance = 13.17 bohr = 6.97 angstrom
greatest W/v = 1.2247 at z = 35.8 bohr = 19.0 angstrom
dW there = 0.006268 hartree = 170.6 meV
d = 4 bohr: dipoles between 0.00484, outside -0.04879, sum -0.04394 hartree
d = 40 bohr: dipoles between 0.01221, outside -0.00666, sum 0.00555 hartree
area of dW, 0 to crossover: -0.38001 (hartree bohr)
area of dW, crossover to 1000 bohr: 0.37901
area of dW beyond, from tail law: 0.00100
z = 1000 bohr: dW = 1.8070e-06, tail law 1.7966e-06 hartree
z = 2000 bohr: dW = 2.5969e-07, tail law 2.5923e-07 hartree
first-order dW at 60 bohr = 0.002989 hartree, self-consistent 0.002951 hartree
radial response to the bare fields alone: -dW z^3/alpha_perp at 2000 bohr = 4.0007
alpha = 10 bohr^2: crossover 10.15 bohr, greatest W/v 1.0726 at 24.4 bohr
alpha = 50 bohr^2: crossover 13.17 bohr, greatest W/v 1.2247 at 35.8 bohr
alpha = 250 bohr^2: crossover 19.99 bohr, greatest W/v 1.4724 at 67.6 bohr
success
```
